**Fuchs-Sondheimer suppression in a film: numerical tests**

The program tests the ratio \(F=\kappa_{\rm film}/\kappa_{\rm bulk}\) for in-plane heat conduction in a film of thickness \(d\), with bulk mean free path \(l\) and specular fraction \(p\) at each wall. It asserts that a finite-difference solution of the Boltzmann equation reproduces the derived \(F\) and the flux at the wall and at mid-film; the printed values of \(F\) agree to four decimals. A random walk with isotropic interior scattering and cosine-law diffuse emission is required to agree within four standard errors. Its two results, 0.413 ± 0.003 and 0.842 ± 0.005, lie between two and three standard errors above the formula's 0.406 and 0.829; both runs use the same random seed, so they are not independent samples. High-precision quadrature confirms that the remainder of the thick law \(1-3(1-p)l/(8d)\) is positive and below its exponential bound in the cases tried. For thin films the program asserts the logarithm, its constant and the coefficient of \((d/l)^2\), as well as the equal contribution of two successive decades of \(\mu\), the cosine of the flight direction to the film normal. It also asserts that a nearly specular thin film follows the thick-film expression. The worked example uses round model parameters and describes no particular material.

## Check in Python

```python
"""
Fuchs-Sondheimer suppression of in-plane heat conduction in a film.

Result under test, with delta = d/l (thickness / bulk mean free path),
p = specular fraction at each wall, mu = |cosine| to the film normal:
  F = kappa_film/kappa_bulk = 1 - 3(1-p)/(2 delta) *
      Int_0^1 (mu-mu^3) (1-exp(-delta/mu))/(1-p exp(-delta/mu)) dmu
Thick film: F -> 1 - 3(1-p)/(8 delta), exponentially small remainder.
Thin film (delta << 1-p): F -> (3 delta/4) * [logarithm + constant].
Lengths inside the functions are in units of the mean free path.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import quad

mp.mp.dps = 30


def direction_response(mu, delta, p):
    """Film-averaged flux of one direction relative to its bulk flux."""
    e = mp.exp(-delta / mu)
    return 1 - (1 - p) * (mu / delta) * (1 - e) / (1 - p * e)


def suppression(delta, p):
    delta, p = mp.mpf(delta), mp.mpf(p)
    split = delta / (1 + delta)
    return mp.quad(lambda m: mp.mpf(3) / 2 * (1 - m**2)
                   * direction_response(m, delta, p), [0, split, 1])


def thick_law(delta, p):
    return 1 - 3 * (1 - mp.mpf(p)) / (8 * mp.mpf(delta))


def log_sum(p):
    return mp.fsum(n**2 * mp.mpf(p)**(n - 1) * mp.log(n)
                   for n in range(1, 400))


def bare_log(delta, p):
    delta, p = mp.mpf(delta), mp.mpf(p)
    return 3 * delta / 4 * (1 + p) / (1 - p) * mp.log(1 / delta)


def thin_law(delta, p):
    delta, p = mp.mpf(delta), mp.mpf(p)
    constant = ((1 + p) / (1 - p) * (1 - mp.euler)
                - (1 - p)**2 * log_sum(p))
    return bare_log(delta, p) + 3 * delta / 4 * constant


def square_coefficient(p):
    p = mp.mpf(p)
    return (1 + 4 * p + p**2) / (2 * (1 - p)**2)


def flux_profile(z, delta, p):
    """Local flux / bulk flux from the derived formula."""
    def integrand(m):
        amplitude = (1 - p) / (1 - p * np.exp(-delta / m))
        return (1 - m * m) * amplitude * (np.exp(-z / m)
                                          + np.exp(-(delta - z) / m))
    return 1 - 0.75 * quad(integrand, 0, 1, limit=200)[0]


def solve_transport(delta, p, cells=240, n_mu=24):
    """Finite-difference Boltzmann equation with both walls coupled."""
    z = 0.5 * delta * (1 - np.cos(np.pi * np.arange(cells + 1) / cells))
    h = np.diff(z)
    nodes, weights = np.polynomial.legendre.leggauss(n_mu)
    n = cells + 1
    i = np.arange(cells)
    flux = np.zeros(n)
    for m, w in zip((nodes + 1) / 2, weights / 2):
        a = np.zeros((2 * n, 2 * n))
        b = np.ones(2 * n)
        a[i, i] = 0.5 - m / h               # moving towards larger z
        a[i, i + 1] = 0.5 + m / h
        a[n + i, n + i] = 0.5 + m / h       # moving towards smaller z
        a[n + i, n + i + 1] = 0.5 - m / h
        a[cells, 0], a[cells, n] = 1, -p    # wall at z = 0
        a[2 * n - 1, 2 * n - 1], a[2 * n - 1, n - 1] = 1, -p
        b[cells] = b[2 * n - 1] = 0
        g = np.linalg.solve(a, b)
        flux += 0.75 * w * (1 - m * m) * (g[:n] + g[n:])
    mean = np.sum(h * (flux[1:] + flux[:-1])) / (2 * delta)
    return mean, flux[0], flux[cells // 2]


def random_walk(delta, p, walkers=300000, path=8.0, seed=5):
    """Diffusion coefficient / bulk value from velocity memory."""
    rng = np.random.default_rng(seed)

    def unit_vectors(cosine):
        phi = 2 * np.pi * rng.random(cosine.size)
        s = np.sqrt(1 - cosine**2)
        return np.array([s * np.cos(phi), s * np.sin(phi), cosine])

    z = delta * rng.random(walkers)
    u = unit_vectors(2 * rng.random(walkers) - 1)
    first = u[:2].copy()
    shift = np.zeros((2, walkers))
    left = np.full(walkers, path)
    live = np.arange(walkers)
    while live.size:
        ul, zl, rest = u[:, live], z[live], left[live]
        up = ul[2] > 0
        wall = np.where(up, delta - zl, zl) / np.abs(ul[2])
        free = rng.exponential(size=live.size)
        step = np.minimum(np.minimum(wall, free), rest)
        shift[:, live] += ul[:2] * step
        ended = step == rest
        hit = (step == wall) & ~ended
        diffuse = hit & (rng.random(live.size) >= p)
        mirror = hit & ~diffuse
        znew = np.clip(zl + ul[2] * step, 0, delta)
        znew[hit] = np.where(up[hit], delta, 0.0)
        cosine = 2 * rng.random(live.size) - 1
        emitted = np.sqrt(rng.random(live.size)) * np.where(up, -1, 1)
        new = unit_vectors(np.where(diffuse, emitted, cosine))
        new[:, mirror] = ul[:, mirror]
        new[2, mirror] *= -1
        u[:, live], z[live], left[live] = new, znew, rest - step
        live = live[~ended]
    sample = 1.5 * np.sum(first * shift, axis=0)
    return sample.mean(), sample.std() / np.sqrt(walkers)


# Direct solution of the transport equation against the formulas
print("Transport equation solved on a grid, against the formula")
for delta, p in [(0.3, 0.0), (1.0, 0.0), (1.0, 0.5), (3.0, 0.8)]:
    mean, at_wall, at_middle = solve_transport(delta, p)
    exact = float(suppression(delta, p))
    assert abs(mean - exact) < 3e-4
    assert abs(at_wall - flux_profile(0.0, delta, p)) < 1e-3
    assert abs(at_middle - flux_profile(delta / 2, delta, p)) < 1e-3
    print(f" d/l={delta:.1f} p={p:.1f}: grid F={mean:.4f},"
          f" formula F={exact:.4f}")

# Thick film: flux at a wall and missing layer at one wall
for p in (0.0, 0.5):
    mean, at_wall, _ = solve_transport(10.0, p)
    layer = 10.0 * (1 - mean) / 2
    assert abs(at_wall - (1 + p) / 2) < 1e-3
    assert abs(layer - 3 * (1 - p) / 16) < 1e-3
    print(f" d/l=10 p={p:.1f}: grid wall flux/bulk={at_wall:.4f},"
          f" missing layer/l={layer:.4f}")

# Random walk: tolerance is four standard errors of the sampling
print("Random walk, against the formula")
for delta, p in [(0.3, 0.0), (1.0, 0.5)]:
    walk, error = random_walk(delta, p)
    exact = float(suppression(delta, p))
    assert error < 0.01 and abs(walk - exact) < 4 * error
    print(f" d/l={delta:.1f} p={p:.1f}: walk F={walk:.3f}"
          f" +/- {error:.3f}, formula F={exact:.3f}")

# Thick-film remainder lies between zero and its bound
print("Thick-film remainder R and its upper bound")
for p in (0.0, 0.5):
    for delta in (2, 5, 20):
        rest = suppression(delta, p) - thick_law(delta, p)
        e = mp.exp(-delta)
        bound = 3 * (1 - mp.mpf(p))**2 * e / (delta**3 * (1 - p * e))
        assert 0 < rest < bound
        if delta == 20:
            assert rest / bound > 0.5
        print(f" d/l={delta} p={p:.1f}: R={float(rest):.2e},"
              f" bound={float(bound):.2e}")

# Series over wall-to-wall crossings, with exponential integrals
for delta, p in [(0.2, 0.5), (1.5, 0.3)]:
    d_, p_ = mp.mpf(delta), mp.mpf(p)
    series = mp.fsum(p_**(n - 1) * (mp.expint(3, n * d_)
                                   - mp.expint(5, n * d_))
                     for n in range(1, 80))
    total = thick_law(d_, p_) + 3 * (1 - p_)**2 / (2 * d_) * series
    assert abs(total - suppression(d_, p_)) < mp.mpf(10)**(-12)

# Thin film: what is left after logarithm and constant is quadratic
print("Thin film at d/l=1e-4: (F - log - constant)/(d/l)^2")
for p in (0.0, 0.5):
    delta = mp.mpf(10)**(-4)
    measured = (suppression(delta, p) - thin_law(delta, p)) / delta**2
    assert abs(measured / square_coefficient(p) - 1) < 0.01
    print(f" p={p:.1f}: quadrature {float(measured):.4f},"
          f" formula {float(square_coefficient(p)):.4f}")

# Nearly equal shares of decades with delta/(1-p) << mu << 1
print("Share of F per decade of mu, d/l=1e-5, p=0.5, in units of d/l")
delta, p = mp.mpf(10)**(-5), mp.mpf(1) / 2
predicted = mp.mpf(3) / 4 * (1 + p) / (1 - p) * mp.log(10)
for low, high in [("0.001", "0.01"), ("0.01", "0.1")]:
    share = mp.quad(lambda m: mp.mpf(3) / 2 * (1 - m**2)
                    * direction_response(m, delta, p),
                    [mp.mpf(low), mp.mpf(high)]) / delta
    assert abs(share / predicted - 1) < 0.02
    print(f" mu {low} to {high}: {float(share):.3f},"
          f" predicted {float(predicted):.3f}")

# Nearly specular thin film follows the thick-film expression
delta, p = mp.mpf("0.1"), mp.mpf("0.999")
loss = 1 - suppression(delta, p)
loss_law = 1 - thick_law(delta, p)
assert abs(loss / loss_law - 1) < 0.01
assert abs(suppression(delta, 1) - 1) < mp.mpf(10)**(-20)
print(f"d/l=0.1 p=0.999: 1-F={float(loss):.6f},"
      f" thick law {float(loss_law):.6f}")

# Worked example with round model parameters
kappa_bulk = 100.0   # W/(m K)
free_path = 1000.0   # nm
print(f"Example: kappa_bulk={kappa_bulk:.0f} W/(m K),"
      f" l={free_path:.0f} nm")
print(f"Euler constant={float(mp.euler):.4f},"
      f" S(0.5)={float(log_sum(0.5)):.4f}")
for p in (0.0, 0.5):
    print(f"p={p:.1f}: d (nm), F, kappa_film (W/(m K))")
    for d in (5000.0, 1000.0, 100.0, 10.0):
        f = float(suppression(d / free_path, p))
        print(f" {d:.0f}  {f:.5f}  {kappa_bulk * f:.3f}")
    print(f"p={p:.1f}: thick law for F")
    for d in (5000.0, 1000.0, 100.0):
        print(f" d={d:.0f} nm: {float(thick_law(d / free_path, p)):.5f}")
    print(f"p={p:.1f}: F from bare log; with constant; with square")
    for d in (100.0, 10.0):
        x = d / free_path
        values = (bare_log(x, p), thin_law(x, p),
                  thin_law(x, p) + square_coefficient(p) * x**2)
        print(f" d={d:.0f} nm: "
              + "; ".join(f"{float(v):.5f}" for v in values))
    print(f"p={p:.1f} d=1000 nm: flux/bulk at wall"
          f" {flux_profile(0.0, 1.0, p):.4f},"
          f" middle {flux_profile(0.5, 1.0, p):.4f}")

print("all assertions hold")
```

It prints:

```
Transport equation solved on a grid, against the formula
 d/l=0.3 p=0.0: grid F=0.4055, formula F=0.4055
 d/l=1.0 p=0.0: grid F=0.6839, formula F=0.6839
 d/l=1.0 p=0.5: grid F=0.8291, formula F=0.8291
 d/l=3.0 p=0.8: grid F=0.9750, formula F=0.9750
 d/l=10 p=0.0: grid wall flux/bulk=0.5000, missing layer/l=0.1875
 d/l=10 p=0.5: grid wall flux/bulk=0.7500, missing layer/l=0.0937
Random walk, against the formula
 d/l=0.3 p=0.0: walk F=0.413 +/- 0.003, formula F=0.406
 d/l=1.0 p=0.5: walk F=0.842 +/- 0.005, formula F=0.829
Thick-film remainder R and its upper bound
 d/l=2 p=0.0: R=6.61e-03, bound=5.08e-02
 d/l=5 p=0.0: R=5.16e-05, bound=1.62e-04
 d/l=20 p=0.0: R=5.26e-13, bound=7.73e-13
 d/l=2 p=0.5: R=1.71e-03, bound=1.36e-02
 d/l=5 p=0.5: R=1.29e-05, bound=4.06e-05
 d/l=20 p=0.5: R=1.32e-13, bound=1.93e-13
Thin film at d/l=1e-4: (F - log - constant)/(d/l)^2
 p=0.0: quadrature 0.4999, formula 0.5000
 p=0.5: quadrature 6.4956, formula 6.5000
Share of F per decade of mu, d/l=1e-5, p=0.5, in units of d/l
 mu 0.001 to 0.01: 5.152, predicted 5.181
 mu 0.01 to 0.1: 5.167, predicted 5.181
d/l=0.1 p=0.999: 1-F=0.003732, thick law 0.003750
Example: kappa_bulk=100 W/(m K), l=1000 nm
Euler constant=0.5772, S(0.5)=15.5505
p=0.0: d (nm), F, kappa_film (W/(m K))
 5000  0.92505  92.505
 1000  0.68386  68.386
 100  0.20913  20.913
 10  0.03776  3.776
p=0.0: thick law for F
 d=5000 nm: 0.92500
 d=1000 nm: 0.62500
 d=100 nm: -2.75000
p=0.0: F from bare log; with constant; with square
 d=100 nm: 0.17269; 0.20440; 0.20940
 d=10 nm: 0.03454; 0.03771; 0.03776
p=0.0 d=1000 nm: flux/bulk at wall 0.4532, middle 0.7579
p=0.5: d (nm), F, kappa_film (W/(m K))
 5000  0.96251  96.251
 1000  0.82911  82.911
 100  0.37479  37.479
 10  0.08460  8.460
p=0.5: thick law for F
 d=5000 nm: 0.96250
 d=1000 nm: 0.81250
 d=100 nm: -0.87500
p=0.5: F from bare log; with constant; with square
 d=100 nm: 0.51808; 0.32164; 0.38664
 d=10 nm: 0.10362; 0.08397; 0.08462
p=0.5 d=1000 nm: flux/bulk at wall 0.7109, middle 0.8675
all assertions hold
```
